# Uniform 90-degree switching of a tetragonal ferroelectric by a perpendicular field: a program that tests the result

```python
"""Uniform 90-degree switching of a tetragonal ferroelectric.

Energy density: f = K P^4 (n1^2 n2^2 + n2^2 n3^2 + n3^2 n1^2) - E P n1
  P : fixed polarization magnitude, n : unit vector of its direction
  K : anisotropy coefficient (> 0), E : field along [100]
Result under test: a state started along [001] loses stability at
  E_c = 4 K P^3 / (3 sqrt(6)) = 0.544 K P^3, with n1 = 1/sqrt(6),
and then turns to [100]. Reduced field e = E/(K P^3); reduced energy
is in units of K P^4. SI units inside, engineering units in the output.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def energy_density(n, K, P, E):
    p = P * n
    pairs = (p[0]*p[1])**2 + (p[1]*p[2])**2 + (p[2]*p[0])**2
    return K * pairs - E * p[0]


def relax(n_start, K, P, E, duration=600.0):
    """Overdamped motion on the sphere; complex-step derivatives of f."""
    step = 1e-30

    def velocity(_, n):
        n = n / np.linalg.norm(n)
        slope = np.array([
            energy_density(n + 1j*step*axis, K, P, E).imag / step
            for axis in np.eye(3)]) / (K * P**4)
        return -(slope - n * (n @ slope))

    n0 = np.array(n_start, float)
    n0 /= np.linalg.norm(n0)
    run = solve_ivp(velocity, (0, duration), n0, method="LSODA",
                    rtol=1e-8, atol=1e-10)
    assert run.success
    return run.y[:, -1] / np.linalg.norm(run.y[:, -1])


def sphere_hessian(n, e, t1, t2, h=1e-3):
    """Second derivatives of the reduced energy in two tangent directions."""
    def value(a, b):
        m = n + a*t1 + b*t2
        return energy_density(m / np.linalg.norm(m), 1.0, 1.0, e)
    aa = (value(h, 0) - 2*value(0, 0) + value(-h, 0)) / h**2
    bb = (value(0, h) - 2*value(0, 0) + value(0, -h)) / h**2
    ab = (value(h, h) - value(h, -h) - value(-h, h) + value(-h, -h)) / (4*h*h)
    return np.array([[aa, ab], [ab, bb]])


# Rough parameters, with P and the permittivities of the order found in
# tetragonal barium titanate near 300 K. The switching fields and barriers
# hold for this quartic fixed-magnitude model, not for the material: Landau
# expansions for barium titanate put the perpendicular stability limit at
# about 15 to 17 kV/cm at 298 K and make [101] a metastable minimum at zero
# field, where this model has a barrier top.
P = 0.26            # C/m^2
K = 3.0e8           # J m^5/C^4
temperature = 300.0
e_c = 4 / (3*np.sqrt(6))
s_c = 1 / np.sqrt(6)
field_unit = K * P**3
energy_unit = K * P**4
E_c = e_c * field_unit


# Threshold from 3D motion, including an initial out-of-plane disturbance
def threshold_by_motion(K_val, P_val):
    low, high = 0.3*K_val*P_val**3, 0.9*K_val*P_val**3
    for _ in range(16):
        middle = 0.5*(low + high)
        final = relax([0, 0.05, 1], K_val, P_val, middle)
        if final[0] > 0.9:
            high = middle
        else:
            low = middle
    return 0.5*(low + high)


E_motion = threshold_by_motion(K, P)
assert abs(E_motion/E_c - 1) < 2e-4
K_other, P_other = 1.0e8, 0.5
E_other = threshold_by_motion(K_other, P_other)
assert abs(E_other/(e_c*K_other*P_other**3) - 1) < 2e-4
below = relax([0, 0.05, 1], K, P, 0.99*E_c)
above = relax([0, 0.05, 1], K, P, 1.01*E_c)
assert below[0] < s_c and abs(below[1]) < 1e-5
assert above[0] > 0.99999
returned = relax(above + np.array([0, 0.03, 0.05]), K, P, 0.0)
assert returned[0] > 0.99999

# The plane n2 = 0 gives the lowest energy at each n1
rng = np.random.default_rng(4)
for n in rng.normal(size=(300, 3)):
    n /= np.linalg.norm(n)
    planar = np.array([n[0], 0, np.sqrt(1 - n[0]**2)])
    assert (energy_density(n, 1, 1, 0.4)
            >= energy_density(planar, 1, 1, 0.4) - 1e-13)

# Curvatures on the tilted branch, at the threshold and at the end states
y_axis = np.array([0.0, 1.0, 0.0])
z_axis = np.array([0.0, 0.0, 1.0])
for s in (0.1, 0.25, s_c, 0.55):
    c = np.sqrt(1 - s*s)
    hess = sphere_hessian(np.array([s, 0, c]), 2*s - 4*s**3,
                          np.array([c, 0, -s]), y_axis)
    expected = np.diag([(1 - s*s)*(2 - 12*s*s), 2*(1 - s*s)])
    assert np.allclose(hess, expected, atol=1e-4)
for e in (0.0, e_c):
    hess = sphere_hessian(np.array([1.0, 0, 0]), e, y_axis, z_axis)
    assert np.allclose(hess, (2 + e)*np.eye(2), atol=1e-4)
for e, sign in ((1.98, 1), (2.02, -1)):
    hess = sphere_hessian(np.array([-1.0, 0, 0]), e, y_axis, z_axis)
    assert np.all(sign*np.linalg.eigvalsh(hess) > 0)

# Small-field response
E_small = 1e-3 * field_unit
response = P * relax([0, 0, 1], K, P, E_small)[0] / E_small
assert abs(response * 2*K*P**2 - 1) < 1e-4
permittivity_a = 1 + response/epsilon_0


# Barrier between the tilted minimum and the saddle, reduced units
def barrier(e):
    roots = np.sort(np.roots([4, 0, -2, e]).real)
    s_min, s_top = roots[1], roots[2]
    def height(s):
        return s*s - s**4 - e*s
    return height(s_top) - height(s_min)


gap = 1e-4*e_c
barrier_law = 4/3 * gap**1.5 / np.sqrt(12*s_c)
assert abs(barrier(e_c - gap)/barrier_law - 1) < 1e-3
barrier_zero = barrier(0.0)*energy_unit
barrier_90 = barrier(0.9*e_c)*energy_unit
edge_zero = (40*k_boltzmann*temperature/barrier_zero)**(1/3)
edge_90 = (40*k_boltzmann*temperature/barrier_90)**(1/3)

# Energy released when the threshold state falls to [100]
n_threshold = np.array([s_c, 0, np.sqrt(1 - s_c**2)])
released = (energy_density(n_threshold, K, P, E_c)
            - energy_density(np.array([1.0, 0, 0]), K, P, E_c))
assert abs(released/energy_unit - (e_c - 1/12)) < 1e-10

# Sudden field and undamped in-plane motion
e_sudden = 2/(3*np.sqrt(3))


def greatest_component(e):
    def motion(_, y):
        return [y[1], -0.5*np.sin(4*y[0]) + e*np.cos(y[0])]
    run = solve_ivp(motion, (0, 60), [0, 0], rtol=1e-9, atol=1e-11,
                    max_step=0.05)
    return np.max(np.sin(run.y[0]))


assert greatest_component(0.99*e_sudden) < 1/np.sqrt(3)
assert greatest_component(1.01*e_sudden) > 0.99


# Field tilted from [100] towards the initial direction by angle psi
def tilted_threshold(psi):
    best = minimize_scalar(
        lambda t: -0.5*np.sin(4*t)/np.cos(t + psi),
        bounds=(0.01, np.pi/4), method="bounded", options={"xatol": 1e-10})
    return -best.fun


small = 1e-3
tilt_slope = (tilted_threshold(small) - tilted_threshold(-small))/(2*small*e_c)
assert abs(tilt_slope - 1/np.sqrt(5)) < 1e-4
tilt_up = tilted_threshold(np.radians(5))/e_c - 1
tilt_down = tilted_threshold(-np.radians(5))/e_c - 1

# Finite stiffness of the polarization magnitude
chi_c = 200.0       # rough longitudinal susceptibility
stiffness = 1/(epsilon_0*chi_c*K*P**2)


def soft_radius(s):
    return brentq(lambda r: stiffness*(r - 1) + 2*r**3*s*s, 0.5, 1.0,
                  xtol=1e-14)


soft = minimize_scalar(lambda s: -soft_radius(s)**3*(2*s - 4*s**3),
                       bounds=(0.2, 0.6), method="bounded",
                       options={"xatol": 1e-10})
e_soft, s_soft, r_soft = -soft.fun, soft.x, soft_radius(soft.x)


def soft_energy(x, z):
    return (0.5*stiffness*(np.hypot(x, z) - 1)**2 + x*x*z*z - e_soft*x)


x0, z0, h = r_soft*s_soft, r_soft*np.sqrt(1 - s_soft**2), 1e-4
gx = (soft_energy(x0+h, z0) - soft_energy(x0-h, z0))/(2*h)
gz = (soft_energy(x0, z0+h) - soft_energy(x0, z0-h))/(2*h)
centre = soft_energy(x0, z0)
hxx = (soft_energy(x0+h, z0) - 2*centre + soft_energy(x0-h, z0))/h**2
hzz = (soft_energy(x0, z0+h) - 2*centre + soft_energy(x0, z0-h))/h**2
hxz = (soft_energy(x0+h, z0+h) - soft_energy(x0+h, z0-h)
       - soft_energy(x0-h, z0+h) + soft_energy(x0-h, z0-h))/(4*h*h)
assert max(abs(gx), abs(gz)) < 1e-5
eigen = np.linalg.eigvalsh([[hxx, hxz], [hxz, hzz]])
assert abs(eigen[0]) < 1e-3 and eigen[1] > 1

# Rough sizes of other neglected effects
strain = 0.01
C11, C12 = 2.0e11, 1.0e11
elastic = np.full((3, 3), C12) + (C11 - C12)*np.eye(3)
strain_change = np.array([strain, 0, -strain])
clamp_energy = 0.5*strain_change @ elastic @ strain_change
clamp_field = clamp_energy/P
background = 7.0
bare_field = P/(epsilon_0*background)
heat_capacity = 3.0e6
breakdown = 1.0e7
coercive_rough = 1.0e5

kv = 1e-5           # V/m to kV/cm
jc = 1e-6           # J/m^3 to J/cm^3
print(f"Polarization P: {P*100:.1f} uC/cm2")
print(f"Anisotropy K: {K:.2e} J m^5/C^4")
print(f"Field unit K P^3: {field_unit*kv:.2f} kV/cm")
print(f"Energy unit K P^4: {energy_unit*jc:.3f} J/cm3")
print(f"Threshold e_c, formula: {e_c:.5f} (no unit)")
print(f"Threshold e_c, 3D motion: {E_motion/field_unit:.5f} (no unit)")
print(f"Same, second K and P: {E_other/(K_other*P_other**3):.5f} (no unit)")
print(f"Second case K: {K_other:.1e} J m^5/C^4")
print(f"Second case P: {P_other*100:.1f} uC/cm2")
print(f"Switching field E_c: {E_c*kv:.2f} kV/cm")
print(f"Switching field E_c: {E_c*1e-6:.3f} MV/m")
print(f"n1 at threshold: {s_c:.4f} (no unit)")
print(f"Tilt at threshold: {np.degrees(np.arcsin(s_c)):.2f} degrees")
print(f"P1 just before jump: {P*s_c*100:.2f} uC/cm2")
print(f"n1 after relaxing at 0.99 E_c: {below[0]:.4f} (no unit)")
print(f"n1 after relaxing at 1.01 E_c: {above[0]:.4f} (no unit)")
print(f"Transverse relative permittivity: {permittivity_a:.0f} (no unit)")
print(f"Antiparallel stability limit: {2*field_unit*kv:.1f} kV/cm")
print(f"Energy released at E_c: {released*jc:.3f} J/cm3")
print(f"Rough heat capacity: {heat_capacity*jc:.1f} J/(cm3 K)")
print(f"Heating by release: {released/heat_capacity:.2f} K")
print(f"Sudden undamped threshold: {e_sudden:.4f} K P^3")
print(f"Sudden undamped threshold: {e_sudden*field_unit*kv:.2f} kV/cm")
print(f"Temperature: {temperature:.0f} K")
print(f"Barrier at zero field: {barrier_zero*jc:.4f} J/cm3")
print(f"Barrier at 0.9 E_c: {barrier_90*jc:.5f} J/cm3")
print(f"Cube edge for 40 kT, zero field: {edge_zero*1e9:.1f} nm")
print(f"Cube edge for 40 kT, 0.9 E_c: {edge_90*1e9:.1f} nm")
print(f"E_c change, 5 deg towards [001]: {100*tilt_up:+.2f} %")
print(f"E_c change, 5 deg towards [00-1]: {100*tilt_down:+.2f} %")
print(f"Rough longitudinal susceptibility: {chi_c:.0f} (no unit)")
print(f"Reduced magnitude stiffness a: {stiffness:.2f} (no unit)")
print(f"Magnitude change at soft threshold: {100*(r_soft-1):+.2f} %")
print(f"E_c change from soft magnitude: {100*(e_soft/e_c-1):+.2f} %")
print(f"Rough spontaneous strain: {100*strain:.1f} %")
print(f"Rough C11: {C11*1e-9:.0f} GPa")
print(f"Rough C12: {C12*1e-9:.0f} GPa")
print(f"Clamped elastic cost: {clamp_energy*jc:.1f} J/cm3")
print(f"Field work E_c P: {E_c*P*jc:.3f} J/cm3")
print(f"Field to repay clamped cost: {clamp_field*kv:.0f} kV/cm")
print(f"Rough background permittivity: {background:.0f} (no unit)")
print(f"Bare-face depolarizing field: {bare_field*kv:.1e} kV/cm")
print(f"Rough bulk breakdown field: {breakdown*kv:.0f} kV/cm")
print(f"E_c / breakdown field: {E_c/breakdown:.2f} (no unit)")
print(f"Rough measured coercive field: {coercive_rough*kv:.0f} kV/cm")
print(f"E_c / measured coercive field: {E_c/coercive_rough:.0f} (no unit)")
print("all tests passed")
```

Running it gives:

```
Polarization P: 26.0 uC/cm2
Anisotropy K: 3.00e+08 J m^5/C^4
Field unit K P^3: 52.73 kV/cm
Energy unit K P^4: 1.371 J/cm3
Threshold e_c, formula: 0.54433 (no unit)
Threshold e_c, 3D motion: 0.54434 (no unit)
Same, second K and P: 0.54434 (no unit)
Second case K: 1.0e+08 J m^5/C^4
Second case P: 50.0 uC/cm2
Switching field E_c: 28.70 kV/cm
Switching field E_c: 2.870 MV/m
n1 at threshold: 0.4082 (no unit)
Tilt at threshold: 24.09 degrees
P1 just before jump: 10.61 uC/cm2
n1 after relaxing at 0.99 E_c: 0.3744 (no unit)
n1 after relaxing at 1.01 E_c: 1.0000 (no unit)
Transverse relative permittivity: 2786 (no unit)
Antiparallel stability limit: 105.5 kV/cm
Energy released at E_c: 0.632 J/cm3
Rough heat capacity: 3.0 J/(cm3 K)
Heating by release: 0.21 K
Sudden undamped threshold: 0.3849 K P^3
Sudden undamped threshold: 20.30 kV/cm
Temperature: 300 K
Barrier at zero field: 0.3427 J/cm3
Barrier at 0.9 E_c: 0.01052 J/cm3
Cube edge for 40 kT, zero field: 7.8 nm
Cube edge for 40 kT, 0.9 E_c: 25.1 nm
E_c change, 5 deg towards [001]: +4.51 %
E_c change, 5 deg towards [00-1]: -3.36 %
Rough longitudinal susceptibility: 200 (no unit)
Reduced magnitude stiffness a: 27.85 (no unit)
Magnitude change at soft threshold: -1.11 %
E_c change from soft magnitude: -3.36 %
Rough spontaneous strain: 1.0 %
Rough C11: 200 GPa
Rough C12: 100 GPa
Clamped elastic cost: 10.0 J/cm3
Field work E_c P: 0.746 J/cm3
Field to repay clamped cost: 385 kV/cm
Rough background permittivity: 7 (no unit)
Bare-face depolarizing field: 4.2e+04 kV/cm
Rough bulk breakdown field: 100 kV/cm
E_c / breakdown field: 0.29 (no unit)
Rough measured coercive field: 1 kV/cm
E_c / measured coercive field: 29 (no unit)
all tests passed
```
